# Compact Dopant Profiles from a Finite Source with Concentration-Proportional Diffusivity: test program

```python
"""
Result under test: for dC/dt = d/dx (k C dC/dx) on x >= 0, with no flux at
x = 0 and dose Q released at the surface at t = 0,
    C = Cs (1 - x^2/xf^2) for x < xf, and C = 0 beyond,
    xf = (9 k Q t)^(1/3),  Cs = 3 Q / (2 xf).
C: dopant concentration, k: diffusivity per concentration, xf: front depth,
Cs: surface concentration. The law D = k C is the limit C >> ni of diffusion
by neutral pairs with non-degenerate holes, flux = -Di d(C p/ni)/dx, where p is
the hole density, ni the intrinsic carrier density and Di the intrinsic
diffusivity; k = 2 Di/ni.
Lengths are in nm and times in s in the worked example. It is a model with
Boltzmann statistics: at 1300 K and a hole mass equal to the electron mass,
Fermi-Dirac statistics would give D of about 1.5 k C at the final surface
concentration and about 6 k C at the starting one.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def front_depth(k, Q, t):
    return (9 * k * Q * t) ** (1 / 3)


def ideal_profile(x, k, Q, t):
    xf = front_depth(k, Q, t)
    return 1.5 * Q / xf * np.maximum(1 - (x / xf) ** 2, 0)


def evolve(C, dx, times, W, dW, keep):
    """Implicit finite volumes for dC/dt = d2 W(C)/dx2 with closed ends."""
    saved = {}
    C = C.copy()
    for t_old, t_new in zip(times[:-1], times[1:]):
        lam = (t_new - t_old) / dx**2
        u = C.copy()
        for _ in range(80):
            jump = np.diff(W(u))
            lap = np.zeros_like(u)
            lap[:-1] += jump
            lap[1:] -= jump
            slope = dW(u)
            band = np.zeros((3, u.size))
            band[0, 1:] = -lam * slope[1:]
            band[2, :-1] = -lam * slope[:-1]
            band[1] = 1 + 2 * lam * slope
            band[1, 0] = 1 + lam * slope[0]
            band[1, -1] = 1 + lam * slope[-1]
            step = solve_banded((1, 1), band, u - C - lam * lap)
            u = np.maximum(u - step, 0)
            if np.max(np.abs(step)) < 1e-10 * np.max(u):
                break
        else:
            raise RuntimeError("Newton iteration did not converge")
        C = u
        if t_new in keep:
            saved[t_new] = C.copy()
    return saved


# --- Symbolic check of the equation, the dose and the front speed ---
x, t, k, Q = sp.symbols("x t k Q", positive=True)
xf_s = (9 * k * Q * t) ** sp.Rational(1, 3)
C_s = 3 * Q / (2 * xf_s) * (1 - x**2 / xf_s**2)
residual = sp.diff(C_s, t) - sp.diff(k * C_s * sp.diff(C_s, x), x)
assert sp.simplify(residual) == 0
assert sp.simplify(sp.integrate(sp.expand(C_s), (x, 0, xf_s)) - Q) == 0
edge_velocity = (-k * sp.diff(C_s, x)).subs(x, xf_s)
assert sp.simplify(edge_velocity - sp.diff(xf_s, t)) == 0

# --- Weak form across the front, k = Q = 1; a cut-off profile must fail ---
nodes, weights = np.polynomial.legendre.leggauss(50)


def weak_integral(cut):
    """Profile kept only for x < cut*xf; test function is T(t) exp(-x^2)."""
    total = 0.0
    for node, weight in zip(nodes, weights):
        time = 1.5 + 0.5 * node
        T = (time - 1) ** 2 * (2 - time) ** 2
        dT = 2 * (time - 1) * (2 - time) * (3 - 2 * time)
        end = cut * front_depth(1, 1, time)
        pos = 0.5 * end * (nodes + 1)
        conc = ideal_profile(pos, 1, 1, time)
        g = np.exp(-pos**2)
        integrand = conc * dT * g + 0.5 * conc**2 * T * (4 * pos**2 - 2) * g
        total += 0.5 * weight * 0.5 * end * np.sum(weights * integrand)
    return total


weak_true, weak_cut = weak_integral(1.0), weak_integral(0.8)
assert abs(weak_true) < 1e-12
assert abs(weak_cut) > 1e-5

# --- Box source of width a, k = Q = 1, against the point-source formula ---
a, dx = 0.1, 0.002
grid = (np.arange(1200) + 0.5) * dx
box = np.where(grid < a, 1 / a, 0.0)
ratios = [2, 5, 20]
box_times = [(m * a) ** 3 / 9 for m in ratios]
steps = np.unique(np.concatenate(
    ([0.0], np.geomspace(1e-6, box_times[-1], 2000), box_times)))
runs = evolve(box, dx, steps, lambda c: c**2 / 2, lambda c: c, set(box_times))
box_rows = []
for m, time in zip(ratios, box_times):
    c = runs[time]
    assert abs(c.sum() * dx - 1) < 1e-6
    ideal = ideal_profile(grid, 1, 1, time)
    deviation = np.max(np.abs(c - ideal)) / (1.5 / (m * a))
    edge = grid[c > 1e-3 * c.max()][-1] + dx / 2
    box_rows.append((m, edge / a, deviation))
# The first-order time step and the grid add errors to every row. Converged
# edges are 2.16, 5.03 and 19.99; deviations are 0.136, 0.011 and 0.0002.
assert box_rows[-1][2] < 0.01 and box_rows[0][2] > box_rows[-1][2]
assert abs(box_rows[-1][1] / ratios[-1] - 1) < 0.01

# --- Worked example: model parameters ---
ni, Di, dose, t_end = 0.01, 0.1, 50.0, 7200.0
kk = 2 * Di / ni


def holes(c):
    return (c + np.sqrt(c**2 + 4 * ni**2)) / 2


def D_eff(c):
    return Di * holes(c) / ni * (1 + c / np.sqrt(c**2 + 4 * ni**2))


def pair_potential(c):
    return Di * c * holes(c) / ni


# --- Effective diffusivity from numerical roots of charge neutrality ---
def hole_root(c):
    return brentq(lambda p: p - ni**2 / p - c, ni / 2, c + 2 * ni,
                  xtol=1e-15, rtol=1e-14)


for c in ni * np.array([0.1, 1.0, 10.0]):
    h = 1e-4 * c
    numeric = Di / ni * ((c + h) * hole_root(c + h)
                         - (c - h) * hole_root(c - h)) / (2 * h)
    assert abs(numeric / D_eff(c) - 1) < 1e-6
assert abs(D_eff(1e-6 * ni) / Di - 1) < 1e-5
assert abs(D_eff(1e3 * ni) / (kk * 1e3 * ni) - 1) < 1e-5

# --- Full pair law, started from the ideal profile at t_end/100 ---
# The first-order time steps widen the foot: the computed C is about 2% too
# high at xf, 11% at 1.05 xf and 24% at 1.1 xf.
xf = front_depth(kk, dose, t_end)
Cs = 1.5 * dose / xf
speed = xf / (3 * t_end)
tail = Di / speed
assert abs(tail / xf - ni / (4 * Cs)) < 1e-12
t_cross = 3 * dose**2 / (16 * Di * ni**2)
assert abs(ideal_profile(0.0, kk, dose, t_cross) / ni - 1) < 1e-10

t_start = t_end / 100
dx = 0.4
depth = (np.arange(1400) + 0.5) * dx
start = ideal_profile(depth, kk, dose, t_start)
start *= dose / (start.sum() * dx)
full = evolve(start, dx, np.geomspace(t_start, t_end, 3000),
              pair_potential, D_eff, {t_end})[t_end]
assert abs(full.sum() * dx / dose - 1) < 1e-6
assert abs(full[0] / Cs - 1) < 0.03
beyond = full[depth > xf].sum() * dx / dose
assert 0 < beyond < tail / xf


def depth_at(level):
    logs = np.log(np.maximum(full, 1e-300))
    return np.interp(np.log(level), logs[::-1], depth[::-1])


foot_measured = depth_at(0.05 * ni) - depth_at(0.5 * ni)
foot_theory = quad(lambda u: D_eff(u * ni) / (speed * u), 0.05, 0.5)[0]
# The front slows while the foot forms: corrections of several tail/xf.
assert abs(foot_measured / foot_theory - 1) < 0.15

# --- Screening length for a model temperature and permittivity ---
T_model, eps_r = 1300.0, 12.0
screen = 1e9 * np.sqrt(eps_r * constants.epsilon_0 * constants.k * T_model
                       / (2 * constants.e**2 * ni * 1e27))
assert screen < tail

print(f"weak integral, true profile (k=Q=1): {weak_true:.1e}")
print(f"weak integral, profile cut at 0.8 xf (k=Q=1): {weak_cut:.3e}")
print("box source of width a: xf/a formula, edge/a computed, max dev/Cs")
for m, edge, deviation in box_rows:
    print(f"  {m:3d}  {edge:.3f}  {deviation:.4f}")
print(f"intrinsic carrier density ni = {ni} nm^-3")
print(f"intrinsic diffusivity Di = {Di} nm^2/s")
print(f"dose Q = {dose} nm^-2")
print(f"time t = {t_end} s")
print(f"k = 2 Di/ni = {kk:.1f} nm^5/s")
print(f"front depth xf = {xf:.2f} nm = {xf / 1000:.4f} micrometre")
print(f"surface concentration Cs = {Cs:.4f} nm^-3 = {Cs * 1e21:.3e} cm^-3")
print(f"ratio Cs/ni = {Cs / ni:.2f}")
print(f"front speed = {speed:.5f} nm/s")
print(f"front depth at 8 t = {front_depth(kk, dose, 8 * t_end):.2f} nm")
print(f"start time of full pair-law run = {t_start:.1f} s")
print(f"front depth at start time = {front_depth(kk, dose, t_start):.2f} nm")
print("x/xf, ideal C (nm^-3), full pair-law C (nm^-3)")
for r in [0.25, 0.5, 0.75, 0.9, 1.0, 1.05, 1.1]:
    ci = ideal_profile(r * xf, kk, dose, t_end)
    print(f"  {r:.2f}  {ci:.5f}  {np.interp(r * xf, depth, full):.3e}")
print(f"full pair-law surface concentration = {full[0]:.4f} nm^-3")
print(f"depth where C = ni, ideal = {xf * np.sqrt(1 - ni / Cs):.2f} nm")
print(f"depth where C = ni, full pair law = {depth_at(ni):.2f} nm")
print(f"dose fraction beyond xf, full pair law = {beyond:.2e}")
print(f"tail length Di/speed = {tail:.3f} nm")
print(f"tail length / xf = {tail / xf:.5f}")
print(f"foot width 0.5 ni to 0.05 ni, quasi-steady = {foot_theory:.2f} nm")
print(f"foot width 0.5 ni to 0.05 ni, full run = {foot_measured:.2f} nm")
print(f"time when ideal Cs = ni: {t_cross:.3e} s")
print(f"model temperature = {T_model} K, relative permittivity = {eps_r}")
print(f"intrinsic screening length = {screen:.2f} nm")
print("all good")
```

Output:

```
weak integral, true profile (k=Q=1): -4.3e-17
weak integral, profile cut at 0.8 xf (k=Q=1): -9.302e-05
box source of width a: xf/a formula, edge/a computed, max dev/Cs
    2  2.180  0.1332
    5  5.060  0.0145
   20  20.080  0.0057
intrinsic carrier density ni = 0.01 nm^-3
intrinsic diffusivity Di = 0.1 nm^2/s
dose Q = 50.0 nm^-2
time t = 7200.0 s
k = 2 Di/ni = 20.0 nm^5/s
front depth xf = 401.66 nm = 0.4017 micrometre
surface concentration Cs = 0.1867 nm^-3 = 1.867e+20 cm^-3
ratio Cs/ni = 18.67
front speed = 0.01860 nm/s
front depth at 8 t = 803.32 nm
start time of full pair-law run = 72.0 s
front depth at start time = 86.53 nm
x/xf, ideal C (nm^-3), full pair-law C (nm^-3)
  0.25  0.17505  1.750e-01
  0.50  0.14004  1.400e-01
  0.75  0.08169  8.150e-02
  0.90  0.03548  3.521e-02
  1.00  0.00000  3.365e-03
  1.05  0.00000  9.382e-05
  1.10  0.00000  1.368e-06
full pair-law surface concentration = 0.1867 nm^-3
depth where C = ni, ideal = 390.76 nm
depth where C = ni, full pair law = 391.37 nm
dose fraction beyond xf, full pair law = 4.17e-04
tail length Di/speed = 5.378 nm
tail length / xf = 0.01339
foot width 0.5 ni to 0.05 ni, quasi-steady = 15.05 nm
foot width 0.5 ni to 0.05 ni, full run = 14.62 nm
time when ideal Cs = ni: 4.687e+07 s
model temperature = 1300.0 K, relative permittivity = 12.0
intrinsic screening length = 1.93 nm
all good
```
